# Random sequential film cracking and the jammed mean spacing: test program

```python
"""Random sequential cracking of a film with a fixed exclusion distance d.

Result under test: when no further crack fits, the mean crack spacing is d/m,
    m = integral_0^inf F(t) dt,  F(t) = exp(-2 Ein(t)),
    Ein(t) = integral_0^t (1 - exp(-u))/u du,
which is Renyi's parking constant (1/m close to 1.338).
Symbols: lengths are in units of d, stresses in units of the film strength;
t = attempted cracks per length d; rho = Weibull modulus of the flaw strengths;
lam = elastic stress-transfer length / d; load = remote film stress / strength.
The two ends of a film are free edges and act as cracks.
"""
from bisect import bisect_left
import numpy as np
from scipy.integrate import quad
from scipy.special import exp1

rng = np.random.default_rng(20240611)
GAMMA = np.euler_gamma


def ein(t):
    return GAMMA + np.log(t) + exp1(t)


def F(t):
    return np.exp(-2 * ein(t))


def over_time(f, t_end=np.exp(30.0)):
    """Integral of f from 0 to t_end, done in the variable log t."""
    top = np.log(t_end)
    g = lambda z: f(np.exp(z)) * np.exp(z)
    cuts = [-30.0] + [c for c in (-5.0, 0.0, 5.0, 12.0) if c < top] + [top]
    return sum(quad(g, a, b, epsabs=1e-12, epsrel=1e-10, limit=300)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


def split_until_jammed(gaps):
    """Split every gap of length >= 2 at a uniform allowed point."""
    finished = []
    while gaps.size:
        finished.append(gaps[gaps < 2])
        wide = gaps[gaps >= 2]
        left = 1 + (wide - 2) * rng.random(wide.size)
        gaps = np.concatenate((left, wide - left))
    return np.concatenate(finished)


def crack_in_order(positions, radii, length):
    """Try cracks one by one; accept if no crack or edge is nearer than radius."""
    edges = [0.0, length]
    accepted = np.zeros(len(positions), dtype=bool)
    for k, (x, r) in enumerate(zip(positions.tolist(), radii.tolist())):
        i = bisect_left(edges, x)
        if x - edges[i - 1] >= r and edges[i] - x >= r:
            edges.insert(i, x)
            accepted[k] = True
    return np.array(edges), accepted


def film_stress(x, edges, load, lam):
    """Shear-lag film stress with an interface that yields at unit slope."""
    half = np.diff(edges) / 2
    lo, hi = np.zeros_like(half), half.copy()
    for _ in range(45):                      # half-width of the elastic core
        mid = (lo + hi) / 2
        too_short = half - mid - load + lam / np.tanh(mid / lam) > 0
        lo, hi = np.where(too_short, mid, lo), np.where(too_short, hi, mid)
    core = hi
    yielded = load * np.tanh(half / lam) > lam
    amp = np.where(yielded, lam / -np.expm1(-2 * core / lam),
                   load / (1 + np.exp(-2 * half / lam)))
    gap = np.searchsorted(edges, x) - 1
    dist = np.minimum(x - edges[gap], edges[gap + 1] - x)
    y = half[gap] - dist
    inner = np.minimum(y, core[gap])
    elastic = load - amp[gap] * (np.exp((inner - core[gap]) / lam)
                                 * (1 + np.exp(-2 * inner / lam)))
    return np.where(y > core[gap], dist, elastic), dist, gap


def raise_load(x, strength, length, lam, top, step):
    """Raise the load in steps; break flaws whose local stress meets strength."""
    edges = np.array([0.0, length])
    ax, strg, used = np.empty(0), np.empty(0), 0
    for load in np.arange(step, top + step / 2, step):
        upto = np.searchsorted(strength, load)
        ax = np.concatenate((ax, x[used:upto]))
        strg = np.concatenate((strg, strength[used:upto]))
        used = upto
        while ax.size:
            stress, dist, gap = film_stress(ax, edges, load, lam)
            keep = dist > strg               # stress can never exceed dist
            over = stress - strg
            broken = np.flatnonzero(keep & (over >= 0))
            if broken.size:                  # most overloaded flaw of each gap
                order = broken[np.lexsort((-over[broken], gap[broken]))]
                first = order[np.unique(gap[order], return_index=True)[1]]
                edges = np.sort(np.concatenate((edges, ax[first])))
            ax, strg = ax[keep], strg[keep]
            if not broken.size:
                break
    return edges


def spacing_and_error(edges, blocks=20):
    mean = edges[-1] / (len(edges) - 1)
    counts = np.histogram(edges[1:], bins=blocks, range=(0, edges[-1]))[0]
    return mean, mean * counts.std(ddof=1) / np.sqrt(blocks) / counts.mean()


# ---- the parking constant and the jammed mean spacing ----
m = over_time(F)
assert abs(1 / m - 1.338) < 5e-4
print(f"parking constant m (quadrature) = {m:.7f}")
print(f"mean spacing 1/m = {1/m:.5f} d")

film_length, replicas = 1.0e5, 40
runs = [split_until_jammed(np.array([film_length])) for _ in range(replicas)]
means = np.array([film_length / len(r) for r in runs])
sim, sim_err = means.mean(), means.std(ddof=1) / np.sqrt(replicas)
assert abs(sim - 1 / m) < 5 * sim_err and sim_err < 5e-4
print(f"simulation: {replicas} films, each of length {film_length:.0f} d")
print(f"simulated mean spacing = {sim:.5f} +- {sim_err:.5f} d")

# ---- finite films: integral equation for the mean number of segments ----
n = 1000
K = np.full(10 * n + 1, 2.0)                 # K[i] at length 2 + i/n
I = np.ones(10 * n + 1)                      # integral of K from 1 to 2 + i/n
for i in range(1, 10 * n + 1):
    if i > n:
        K[i] = 2 * I[i - n] / (i / n)
    I[i] = I[i - 1] + (K[i] + K[i - 1]) / (2 * n)
K_at = lambda L: K[int(round((L - 2) * n))]
assert abs(K_at(12) / 12 - m) < 1e-5
small = len(split_until_jammed(np.full(200000, 3.5))) / 200000
assert abs(small - K_at(3.5)) < 0.006
print(f"film of 3.5 d: segments, equation {K_at(3.5):.4f}, simulated {small:.4f}")
for L in (3, 4, 6, 12):
    print(f"film of {L} d: length / mean number of segments = {L/K_at(L):.5f} d")

# ---- direct attempts with rejection: growth of the crack density ----
length, t_end = 20000.0, 20.0
tries = int(length * t_end)
_, hit = crack_in_order(rng.random(tries) * length, np.ones(tries), length)
for t in (1.0, 5.0, 20.0):
    seen = hit[:int(length * t)].sum() / length
    theory = over_time(F, t)
    assert abs(seen - theory) < 0.01
    print(f"cracks per d after t={t:.0f}: direct {seen:.4f}, formula {theory:.4f}")
late = (m - over_time(F, 200.0)) * 200.0
assert abs(late - np.exp(-2 * GAMMA)) < 1e-4
print(f"late deficit times t = {late:.4f}")
print(f"attempts per d to come within 1% of jamming = {late/(0.01*m):.1f}")

# ---- distribution of the jammed spacings ----
spacings = np.concatenate(runs)
assert spacings.min() >= 1 and spacings.max() < 2
for s in (1.1, 1.5):
    frac = 2 * over_time(lambda t: -F(t) * np.expm1(-(s - 1) * t)) / m
    seen = np.mean(spacings < s)
    assert abs(frac - seen) < 0.002
    print(f"fraction of spacings below {s} d: formula {frac:.4f}, simulated {seen:.4f}")
P = lambda eps: 2 * over_time(lambda t: t * F(t) * np.exp(-eps * t))
rise = P(1e-6) - P(1e-4)
assert abs(rise - 2 * np.exp(-2 * GAMMA) * np.log(100)) < 1e-3
print(f"standard deviation of spacings = {spacings.std():.4f} d")

# ---- worked example: silica-like coating on polyester, rough round inputs ----
h, strength_MPa, tau, modulus_MPa = 100.0, 1000.0, 50.0, 70000.0
rho, transfer_nm, tau_warm = 10.0, 600.0, 40.0
d = strength_MPa * h / tau
lam0 = transfer_nm / d
print(f"film thickness = {h:.0f} nm, strength = {strength_MPa:.0f} MPa")
print(f"interface yield stress = {tau:.0f} MPa, film modulus = {modulus_MPa/1e3:.0f} GPa")
print(f"exclusion distance d = {d:.0f} nm")
print(f"mean crack spacing = {d/m:.0f} nm = {d/m*10:.0f} angstrom")
print(f"crack density = {1e6*m/d:.0f} per mm")
print(f"strain at first cracking without strength scatter = {100*strength_MPa/modulus_MPa:.2f} %")
print(f"mean peak stress left in segments = {strength_MPa/(2*m):.0f} MPa")
print(f"mean spacing for one fixed strength if interface yields at {tau_warm:.0f} MPa = "
      f"{strength_MPa*h/tau_warm/m:.0f} nm")


# ---- neglected effect 1: scatter of the flaw strengths ----
def scattered_density(r):
    def f(t):
        v = t ** (1 + 1 / r)
        return np.exp(-2 * v / (r + 1) - 2 * r / (r + 1) * ein(v))
    return over_time(f)


assert abs(scattered_density(1e4) - m) < 5e-3
length, s_max = 3000.0, 1.7
number = rng.poisson(length * s_max ** rho)
flaw_strength = np.sort(rng.random(number)) ** (1 / rho) * s_max
flaw_x = rng.random(number) * length
sharp, _ = crack_in_order(flaw_x, flaw_strength, length)
assert np.diff(sharp).max() < 2 * s_max      # no stronger flaw could break
scat, scat_err = spacing_and_error(sharp)
theory = 1 / scattered_density(rho)
assert abs(1 / scat - 1 / theory) < 0.016
print(f"Weibull modulus = {rho:.0f}, film length = {length:.0f} d")
print(f"spacing with scatter: formula {theory:.4f} d, "
      f"simulated {scat:.4f} +- {scat_err:.4f} d")
print(f"spacing with scatter = {theory*d:.0f} nm, change {100*(theory*m-1):+.1f} %")
for r in (5.0, 20.0, 50.0):
    print(f"spacing with Weibull modulus {r:.0f} = {1/scattered_density(r):.4f} d")

# ---- neglected effect 2: gradual elastic stress transfer ----
x = np.linspace(0.001, 3.999, 3999)
sig, dist, _ = film_stress(x, np.array([0.0, 4.0]), 1.2, 0.3)
dx = x[1] - x[0]
curv = (sig[2:] - 2 * sig[1:-1] + sig[:-2]) / dx ** 2
inside = dist[1:-1] > 1.1
assert np.abs(0.09 * curv - (sig[1:-1] - 1.2))[inside].max() < 1e-4
assert np.abs(np.diff(sig)).max() / dx < 1 + 1e-6
peak = film_stress(np.array([0.95]), np.array([0.0, 1.9]), 50.0, 0.3)[0][0]
assert 0.94 < peak < 0.95                    # a short segment never reaches 1

top = 3.0
near_sharp = raise_load(flaw_x, flaw_strength, length, 0.01, top, 0.01)
check, _ = spacing_and_error(near_sharp)
assert abs(check / scat - 1) < 0.02
print(f"load stepping, transfer length 0.01 d: spacing = {check:.4f} d")
print(f"elastic transfer length = {transfer_nm:.0f} nm = {lam0:.2f} d")
print(f"highest load = {top:.1f} strengths, strain "
      f"{100*top*strength_MPa/modulus_MPa:.2f} %")
for lam, step in ((lam0 / 2, 0.01), (lam0, 0.01), (lam0, 0.02)):
    edges = raise_load(flaw_x, flaw_strength, length, lam, top, step)
    assert np.diff(edges).max() < 2 * s_max
    mean, err = spacing_and_error(edges)
    print(f"scatter + transfer {lam:.2f} d, load step {step:.2f}: "
          f"{mean:.4f} +- {err:.4f} d = {mean*d:.0f} nm")

print("all good")
```

Running it gives:

```
parking constant m (quadrature) = 0.7475979
mean spacing 1/m = 1.33762 d
simulation: 40 films, each of length 100000 d
simulated mean spacing = 1.33768 +- 0.00017 d
film of 3.5 d: segments, equation 2.6667, simulated 2.6649
film of 3 d: length / mean number of segments = 1.50000 d
film of 4 d: length / mean number of segments = 1.33333 d
film of 6 d: length / mean number of segments = 1.33777 d
film of 12 d: length / mean number of segments = 1.33762 d
cracks per d after t=1: direct 0.4705, formula 0.4714
cracks per d after t=5: direct 0.6815, formula 0.6846
cracks per d after t=20: direct 0.7310, formula 0.7318
late deficit times t = 0.3152
attempts per d to come within 1% of jamming = 42.2
fraction of spacings below 1.1 d: formula 0.2658, simulated 0.2658
fraction of spacings below 1.5 d: formula 0.7198, simulated 0.7197
standard deviation of spacings = 0.2818 d
film thickness = 100 nm, strength = 1000 MPa
interface yield stress = 50 MPa, film modulus = 70 GPa
exclusion distance d = 2000 nm
mean crack spacing = 2675 nm = 26752 angstrom
crack density = 374 per mm
strain at first cracking without strength scatter = 1.43 %
mean peak stress left in segments = 669 MPa
mean spacing for one fixed strength if interface yields at 40 MPa = 3344 nm
Weibull modulus = 10, film length = 3000 d
spacing with scatter: formula 1.5153 d, simulated 1.5075 +- 0.0090 d
spacing with scatter = 3031 nm, change +13.3 %
spacing with Weibull modulus 5 = 1.5755 d
spacing with Weibull modulus 20 = 1.4575 d
spacing with Weibull modulus 50 = 1.4028 d
load stepping, transfer length 0.01 d: spacing = 1.5075 d
elastic transfer length = 600 nm = 0.30 d
highest load = 3.0 strengths, strain 4.29 %
scatter + transfer 0.15 d, load step 0.01: 1.5221 +- 0.0083 d = 3044 nm
scatter + transfer 0.30 d, load step 0.01: 1.5440 +- 0.0078 d = 3088 nm
scatter + transfer 0.30 d, load step 0.02: 1.5448 +- 0.0076 d = 3090 nm
all good
```
